**Gauss balance between trapped surface electrons and channel electrons**

The program tests the result \(\Delta n=-\Delta N\), where \(\Delta N\) is the added density of trapped surface electrons and \(\Delta n\) is the change in channel density. It solves the one-dimensional Poisson equation with Fermi–Dirac electrons and fixed potentials on distant electrodes, so the remote fields are free to change. It asserts that the removed share is within 0.5% of one for barriers of 10, 20 and 30 nm, for a lower barrier permittivity and at 400 K; the printed shares lie between 0.9992 and 0.9997. It also asserts that the extra barrier voltage follows \(q\Delta N d/\varepsilon_b\), with \(d\) the barrier thickness and \(\varepsilon_b\) its permittivity, and that the small deficit shrinks when the electrodes move away. With a plate 50 nm above the surface, the share must lie between the capacitor formula for \(d\) and that for \(d+5\) nm, and the output shows it falling from 0.841 to 0.657 as the barrier thickens. A further assertion confirms that an exhausted channel no longer responds one for one. A two-dimensional calculation asserts the total balance and the central deficit for a 500 nm charged strip, and bounds the loss to a neighbouring gate, which the output puts at about 0.6 barrier thicknesses of strip. The program also prints the sheet resistance, the barrier field and trap escape times for two separate limits, pure tunnelling from the trap level and thermal emission at zero field. These are not estimates of the actual escape time: at the same field and 300 K, thermally assisted tunnelling would empty the assumed trap within seconds or less.

## Program and output

```python
"""Gauss balance between trapped surface electrons and channel electrons.

Result under test: adding N trapped electrons per area at an ungated surface
removes N channel electrons per area, whatever the barrier thickness d, if
other charges and remote displacement fields stay fixed.
The 1D model solves nonlinear Poisson with Fermi-Dirac channel electrons.
Distant electrode potentials are fixed, so remote fields are free to change.
The 2D model finds the charge induced by a finite strip on a conducting channel.
Potentials are in volts relative to the channel Fermi level; 1D lengths in m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

q, eps0, hbar = const.e, const.epsilon_0, const.hbar
nm, per_cm2 = 1e-9, 1e4
eps_barrier, eps_channel = 9.0, 9.0
interface_fixed = 1.3e13 * per_cm2
surface_negative = 0.3e13 * per_cm2
added = 2.0e12 * per_cm2
mass = 0.2 * const.m_e
back_potential = -1.0
t_nodes = np.linspace(0.0, 11.0, 500)
t_weights = np.full(500, t_nodes[1])
t_weights[[0, -1]] *= 0.5


def graded(length, first, ratio):
    """Cell sizes growing by a fixed ratio and filling the given length."""
    count = int(np.ceil(np.log(1 + length * (ratio - 1) / first)
                        / np.log(ratio)))
    steps = first * ratio ** np.arange(count)
    return steps * length / steps.sum()


def fermi_integral(eta):
    """Normalized Fermi integral of order 1/2 and its derivative."""
    occupied = expit(np.clip(eta, -700, 80)[:, None] - t_nodes**2)
    value = 4 / np.sqrt(np.pi) * occupied @ (t_weights * t_nodes**2)
    slope = 2 / np.sqrt(np.pi) * occupied @ t_weights
    return value, slope


def solve_stack(d, trapped, gap=5000 * nm, buffer=1000 * nm,
                eps_top=1.0, eps_b=eps_barrier, temperature=300.0):
    """Return channel density, surface potential and interface potential."""
    thermal = const.k * temperature / q
    states = 2 * (mass * const.k * temperature
                  / (2 * np.pi * hbar**2)) ** 1.5
    cells = graded(buffer, 0.1 * nm, 1.05)
    steps = np.concatenate(([gap, d], cells))
    eps = np.concatenate(([eps_top, eps_b],
                          np.full(len(cells), eps_channel))) * eps0
    cap = eps / steps
    stiffness = (np.diag(cap[:-1] + cap[1:])
                 - np.diag(cap[1:-1], 1) - np.diag(cap[1:-1], -1))
    source = np.zeros(len(steps) - 1)
    source[0] = -q * (surface_negative + trapped)
    source[1] = q * interface_fixed
    source[-1] += cap[-1] * back_potential
    width = np.zeros_like(source)
    width[1] = cells[0] / 2
    width[2:] = (cells[:-1] + cells[1:]) / 2
    phi = np.zeros_like(source)
    for _ in range(500):
        value, slope = fermi_integral(phi / thermal)
        residual = stiffness @ phi + q * states * width * value - source
        jacobian = stiffness + np.diag(q * states * width * slope / thermal)
        change = np.linalg.solve(jacobian, -residual)
        phi += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    value, _ = fermi_integral(phi / thermal)
    return states * np.sum(width * value), phi[0], phi[1]


def removed_share(d, trapped=added, **options):
    """Channel electrons removed per added surface electron."""
    before = solve_stack(d, 0.0, **options)
    after = solve_stack(d, trapped, **options)
    return (before[0] - after[0]) / trapped, before, after


def interior_stiffness(cap):
    return diags([-cap[1:-1], cap[:-1] + cap[1:], -cap[1:-1]], [-1, 0, 1])


def strip_response(d, strip, gate=False):
    """Total, central and directly-below channel shares; lengths in nm.

    The channel and distant outer walls are held at zero potential change.
    An optional gate covers the surface to the left of the charged strip.
    """
    outer = graded(5000.0, 0.5, 1.1)
    half = graded(strip / 2, 0.5, 1.08)
    hx = np.concatenate((outer[::-1], half, half[::-1], outer))
    n_barrier = 24
    hz = np.concatenate((np.full(n_barrier, d / n_barrier),
                         graded(5000.0, 0.5, 1.1)))
    eps = np.ones(len(hz))
    eps[:n_barrier] = eps_barrier
    wx = (hx[:-1] + hx[1:]) / 2
    mz = (eps[:-1] * hz[:-1] + eps[1:] * hz[1:]) / 2
    matrix = (kron(interior_stiffness(1 / hx), diags(mz))
              + kron(diags(wx), interior_stiffness(eps / hz))).tocsr()
    charged = np.zeros(len(hx))
    left = len(outer)
    charged[left:left + 2 * len(half)] = 1.0
    load = (charged[:-1] * hx[:-1] + charged[1:] * hx[1:]) / 2
    source = np.zeros((len(wx), len(mz)))
    source[:, n_barrier - 1] = load
    free = np.ones(source.shape, dtype=bool)
    if gate:
        free[:left, n_barrier - 1] = False
    index = np.flatnonzero(free.ravel())
    phi = np.zeros(source.size)
    phi[index] = spsolve(matrix[index][:, index].tocsc(),
                         source.ravel()[index])
    density = eps[0] * phi.reshape(source.shape)[:, 0] / hz[0]
    centre = left + len(half) - 1
    return (np.sum(density * wx) / strip, density[centre],
            np.sum(density * load) / strip)


print(f"relative permittivity of barrier: {eps_barrier:.1f}")
print(f"fixed interface charge: {interface_fixed/per_cm2:.2e} q/cm2")
print(f"initial net surface charge: {-surface_negative/per_cm2:.2e} q/cm2")
print(f"added surface electrons: {added/per_cm2:.2e} cm^-2")
print("distant plate above surface: 5000 nm; buffer electrode: 1000 nm deep")

# Thickness changes the voltage but not the electron count.
results = {}
for thickness in (10, 20, 30):
    share, before, after = removed_share(thickness * nm)
    results[thickness] = (share, before, after)
    voltage = (after[2] - after[1]) - (before[2] - before[1])
    predicted = q * added * thickness * nm / (eps_barrier * eps0)
    # Finite electrode distances cause a deficit below one part per thousand.
    assert abs(share - 1) < 0.005
    assert abs(voltage / predicted - 1) < 0.005
    print(f"d={thickness} nm: removed per added electron {share:.5f}, "
          f"extra barrier voltage {voltage:.3f} V")

share20, before20, after20 = results[20]
print(f"d=20 nm channel before: {before20[0]/per_cm2:.4e} cm^-2")
print(f"d=20 nm channel after: {after20[0]/per_cm2:.4e} cm^-2")

# The small deficit must shrink when the electrodes move away.
far_share = removed_share(20 * nm, gap=10000 * nm, buffer=2000 * nm)[0]
assert 0.3 < (1 - far_share) / (1 - share20) < 0.7
print(f"deficit, original electrode distances: {100*(1-share20):.4f} %")
print(f"deficit, doubled electrode distances: {100*(1-far_share):.4f} %")

# Permittivity and electron temperature must not alter the balance.
low_eps_share = removed_share(20 * nm, eps_b=5.0)[0]
hot_share = removed_share(20 * nm, temperature=400.0)[0]
assert abs(low_eps_share - 1) < 0.005 and abs(hot_share - 1) < 0.005
print(f"removed share with barrier permittivity 5: {low_eps_share:.5f}")
print(f"removed share at 400 K: {hot_share:.5f}")

# A nearby plate changes the remote field and restores thickness dependence.
print("nearby plate: 50 nm above surface, dielectric permittivity 7.5")
for thickness in (10, 20, 30):
    plate_share = removed_share(thickness * nm, gap=50 * nm, eps_top=7.5)[0]

    def divider(length_nm):
        return 1 / (1 + 7.5 * length_nm / (eps_barrier * 50))

    # The finite channel depth acts as up to a few nm of extra barrier.
    assert divider(thickness + 5) < plate_share < divider(thickness)
    print(f"d={thickness} nm with plate: share {plate_share:.4f}, "
          f"thin-channel formula {divider(thickness):.4f}")

# An exhausted channel cannot supply the missing charge.
excess = 1.2e13 * per_cm2
empty_share, empty_before, empty_after = removed_share(20 * nm, excess)
assert empty_share < 0.9
assert empty_after[0] < 0.01 * empty_before[0]
print(f"exhaustion test, added electrons: {excess/per_cm2:.2e} cm^-2")
print(f"exhaustion test, removed per added electron: {empty_share:.4f}")

# Finite strip: integrated balance, central deficit and gate-edge loss.
strip_width = 500.0
print(f"finite charged strip width: {strip_width:.0f} nm")
for thickness in (10.0, 20.0, 30.0):
    total, centre, below = strip_response(thickness, strip_width)
    deficit = 4 * thickness / (np.pi * eps_barrier * strip_width)
    assert abs(total - 1) < 0.005
    # Mesh, distant walls and higher powers of d/W give a few percent.
    assert abs((1 - centre) / deficit - 1) < 0.08
    gated_total = strip_response(thickness, strip_width, gate=True)[0]
    lost_length = (1 - gated_total) * strip_width
    assert 0.5 < lost_length / thickness < 2.0
    print(f"d={thickness:.0f} nm strip: total share {total:.5f}, "
          f"directly below {below:.4f}")
    print(f"  centre deficit {100*(1-centre):.3f} %, "
          f"formula {100*deficit:.3f} %")
    print(f"  beside gate: total share {gated_total:.4f}, "
          f"lost strip length {lost_length:.1f} nm")

# Consequence for access resistance at constant mobility.
mobility = 1500.0
resistance = [1 / (q * state[0] / per_cm2 * mobility)
              for state in (before20, after20)]
print(f"assumed mobility: {mobility:.0f} cm2/Vs")
print(f"sheet resistance before: {resistance[0]:.1f} ohm/square")
print(f"sheet resistance after: {resistance[1]:.1f} ohm/square")
print(f"resistance increase: {100*(resistance[1]/resistance[0]-1):.2f} %")

# Size breakdown, surface-hole formation and escape of trapped electrons.
field_before = (before20[2] - before20[1]) / (20 * nm)
field_after = (after20[2] - after20[1]) / (20 * nm)
rough_breakdown, rough_gap, rough_offset = 3.0e8, 3.9, 0.3
surface_edge = -results[30][2][1] + rough_offset
assert field_after < rough_breakdown and surface_edge < rough_gap
print(f"barrier field before: {field_before/1e8:.3f} MV/cm")
print(f"barrier field after: {field_after/1e8:.3f} MV/cm")
print(f"rough breakdown field: {rough_breakdown/1e8:.1f} MV/cm")
print(f"surface conduction edge at d=30 nm: {surface_edge:.2f} eV")
print(f"rough barrier gap: {rough_gap:.1f} eV; offset: {rough_offset:.1f} eV")

depth, tunnel_mass, attempt = 1.0 * q, 0.25 * const.m_e, 1e13
exit_distance = depth / (q * field_after)
assert exit_distance < 20 * nm
exponent = (4 * np.sqrt(2 * tunnel_mass) * depth**1.5
            / (3 * hbar * q * field_after))
action = quad(lambda u: 2 * exit_distance / hbar
              * np.sqrt(2 * tunnel_mass * depth * (1 - u)), 0, 1)[0]
assert abs(action / exponent - 1) < 1e-6
print("assumed trap depth: 1.0 eV; tunnel mass: 0.25 electron masses")
print(f"assumed attempt rate: {attempt:.0e} s^-1")
print(f"tunnelling distance: {exit_distance/nm:.2f} nm")
print(f"tunnelling exponent: {exponent:.2f}")
print(f"pure tunnelling escape time: {np.exp(exponent)/attempt:.1e} s")
for temperature in (300.0, 400.0):
    escape = np.exp(depth / (const.k * temperature)) / attempt
    print(f"zero-field thermal escape at {temperature:.0f} K: {escape:.1e} s")

print("every check passed")
```

It prints:

```
relative permittivity of barrier: 9.0
fixed interface charge: 1.30e+13 q/cm2
initial net surface charge: -3.00e+12 q/cm2
added surface electrons: 2.00e+12 cm^-2
distant plate above surface: 5000 nm; buffer electrode: 1000 nm deep
d=10 nm: removed per added electron 0.99974, extra barrier voltage 0.402 V
d=20 nm: removed per added electron 0.99952, extra barrier voltage 0.804 V
d=30 nm: removed per added electron 0.99930, extra barrier voltage 1.206 V
d=20 nm channel before: 9.9566e+12 cm^-2
d=20 nm channel after: 7.9576e+12 cm^-2
deficit, original electrode distances: 0.0482 %
deficit, doubled electrode distances: 0.0239 %
removed share with barrier permittivity 5: 0.99916
removed share at 400 K: 0.99952
nearby plate: 50 nm above surface, dielectric permittivity 7.5
d=10 nm with plate: share 0.8410, thin-channel formula 0.8571
d=20 nm with plate: share 0.7377, thin-channel formula 0.7500
d=30 nm with plate: share 0.6570, thin-channel formula 0.6667
exhaustion test, added electrons: 1.20e+13 cm^-2
exhaustion test, removed per added electron: 0.8297
finite charged strip width: 500 nm
d=10 nm strip: total share 0.99974, directly below 0.9790
  centre deficit 0.285 %, formula 0.283 %
  beside gate: total share 0.9870, lost strip length 6.5 nm
d=20 nm strip: total share 0.99949, directly below 0.9600
  centre deficit 0.574 %, formula 0.566 %
  beside gate: total share 0.9753, lost strip length 12.4 nm
d=30 nm strip: total share 0.99923, directly below 0.9418
  centre deficit 0.874 %, formula 0.849 %
  beside gate: total share 0.9639, lost strip length 18.1 nm
assumed mobility: 1500 cm2/Vs
sheet resistance before: 417.9 ohm/square
sheet resistance after: 522.9 ohm/square
resistance increase: 25.12 %
barrier field before: 0.603 MV/cm
barrier field after: 1.005 MV/cm
rough breakdown field: 3.0 MV/cm
surface conduction edge at d=30 nm: 3.05 eV
rough barrier gap: 3.9 eV; offset: 0.3 eV
assumed trap depth: 1.0 eV; tunnel mass: 0.25 electron masses
assumed attempt rate: 1e+13 s^-1
tunnelling distance: 9.95 nm
tunnelling exponent: 33.99
pure tunnelling escape time: 5.8e+01 s
zero-field thermal escape at 300 K: 6.3e+03 s
zero-field thermal escape at 400 K: 4.0e-01 s
every check passed
```
